Mask-induced polarisation from form dichroism

A grating of absorbing lines whose pitch is far below the wavelength acts on normally incident light as a uniform film with two permittivities, one for the electric field along the lines and one for the field across them. The two polarisations can then be attenuated at different rates, although each material in the grating is isotropic. This difference is form dichroism. It turns unpolarised light into partly polarised light, to the degree given by equation (14) when reflections at the two faces of the grating are neglected.

1. Premises and conventions

All fields vary in time as exp(−iωt). The vacuum wavelength is λ, the vacuum wavenumber is k₀ = ω/c = 2π/λ, and Z₀ = √(μ₀/ε₀) is the vacuum impedance, so that ωμ₀ = k₀Z₀ and ωε₀ = k₀/Z₀. Permittivities other than ε₀ are relative. A complex index is written N = n + iκ, and a wave exp(ik₀Nz) with κ > 0 decays towards positive z. TE light has its electric field along the lines. TM light has its magnetic field along the lines.

Premise 1 (geometry). The grating fills the layer 0 < z < d. Its lines have vertical walls, are infinitely long in y and repeat in x with pitch p. One line is centred on x = 0. Each line has width fp, where the absorber fraction obeys 0 < f < 1. Light arrives from a transparent medium of index n₁ at z < 0 and leaves into a transparent medium of index n₂ at z > d.

Premise 2 (materials). All materials are linear, local, isotropic and non-magnetic. The absorber has permittivity ε_a with Im ε_a > 0. The gaps have a real, positive permittivity ε_g.

Premise 3 (illumination). The incident light is a quasi-monochromatic plane wave travelling along +z. It is unpolarised: its TE and TM components have equal mean power and are uncorrelated.

Premise 4 (fine pitch). The parameter s = k₀p tends to zero at fixed f, ε_a, ε_g and k₀d. The field in the layer is that of the fundamental mode, defined as the mode whose index stays finite in this limit.

Premise 5 (no interface reflections). All the incident power enters the forward fundamental mode at z = 0, and all the power that this mode brings to z = d leaves the layer.

Diffraction order m has transverse wavenumber 2πm/p, and it propagates in a medium of index n if |m|λ/p < n. Once p is smaller than both λ/n₁ and λ/n₂, every order with m ≠ 0 is evanescent on both sides. Under Premise 4 the transmitted light is therefore a single plane wave, with one power transmittance for each polarisation.

2. Two scalar problems

Maxwell's curl equations are

curl E = iωμ₀H,   curl H = −iωε₀εE.

Neither the grating nor the incident wave depends on y. With ∂/∂y = 0 the six component equations split into two independent sets of three.

TE:
−∂E_y/∂z = iωμ₀H_x
∂E_y/∂x = iωμ₀H_z
∂H_x/∂z − ∂H_z/∂x = −iωε₀εE_y

TM:
∂H_y/∂z = iωε₀εE_x
∂H_y/∂x = −iωε₀εE_z
∂E_x/∂z − ∂E_z/∂x = iωμ₀H_y

No field component appears in both sets, so the grating does not convert one polarisation into the other. Inside one line or one gap ε is constant. There, inserting the first two equations of either set into the third gives

∂²U/∂x² + ∂²U/∂z² + k₀²εU = 0,   (1)

with U = E_y for TE and U = H_y for TM.

The tangential fields are continuous at a side wall. For TE these are E_y and H_z, so U and ∂U/∂x are continuous. For TM they are H_y and E_z, so U and (1/ε)∂U/∂x are continuous. One statement covers both cases: U and (1/w)∂U/∂x are continuous, where the weight is w = 1 for TE and w = ε for TM. Since (1) is the same for both polarisations, this weight is the source of all the differences between their modes.

3. The mode equation

A mode keeps its transverse profile as it travels, so it has the form U = u(x)exp(ik₀Nz), where N is the mode index. Equation (1) becomes

u″ + q_j²u = 0,   q_j² = k₀²(ε_j − N²),   (2)

with j = a in the absorber and j = g in the gap.

The grating and the normally incident wave are both unchanged by a shift through p and by the reflection x → −x. The modes that are excited share these symmetries, so u is periodic and even. It follows that u(p/2 + x) = u(−p/2 − x) = u(p/2 − x), which makes u even about the centre of the gap as well. The solutions of (2) with these symmetries are

u = A cos(q_a x) in the line centred on x = 0,
u = B cos(q_g(x − p/2)) in the gap centred on x = p/2.

Define θ_a = q_a fp/2 and θ_g = q_g(1 − f)p/2. At the wall x = fp/2 the argument of the gap cosine is −θ_g. Continuity of u and of u′/w gives

A cos θ_a = B cos θ_g,
−(q_a/w_a) A sin θ_a = (q_g/w_g) B sin θ_g.   (3)

A non-zero pair A, B exists when the determinant of this system vanishes:

(q_a/w_a) sin θ_a cos θ_g + (q_g/w_g) sin θ_g cos θ_a = 0.

For the fundamental mode both angles tend to zero with s, so at small s the cosines are non-zero and can be divided out:

(q_a/w_a) tan θ_a + (q_g/w_g) tan θ_g = 0.   (4)

Each term is even in its q_j, so the sign chosen for the square roots in (2) has no effect.

4. The two effective permittivities

Write X = N². The series tan θ = θ + θ³/3 + O(θ⁵) turns the absorber term of (4) into

(q_a/w_a) tan θ_a = (k₀²p/2) [f(ε_a − X) + (s²/12) f³(ε_a − X)² + O(s⁴)]/w_a.

The gap term has the same form with 1 − f, ε_g and w_g in place of f, ε_a and w_a. Adding the two and dividing by k₀²p/2 gives

f(ε_a − X)/w_a + (1 − f)(ε_g − X)/w_g + (s²/12) C(X) + O(s⁴) = 0,   (5)

where

C(X) = f³(ε_a − X)²/w_a + (1 − f)³(ε_g − X)²/w_g.

At s = 0 the left side of (5) is linear in X with slope −W, where W = f/w_a + (1 − f)/w_g. For TE, W = 1. For TM, W has a negative imaginary part by Premise 2. In both cases W ≠ 0, so there is a single finite root,

X₀ = [fε_a/w_a + (1 − f)ε_g/w_g]/W.

For TE the weights are 1, and X₀ is the arithmetic mean of the permittivities:

ε_TE = fε_a + (1 − f)ε_g.   (6)

For TM the weights equal the permittivities, the numerator is f + (1 − f) = 1, and X₀ is the harmonic mean:

1/ε_TM = f/ε_a + (1 − f)/ε_g.   (7)

The mode indices are N_TE = √ε_TE = n_TE + iκ_TE and N_TM = √ε_TM = n_TM + iκ_TM, with the roots that decay towards +z.

Equation (7) can also be written ε_TM = ε_aε_g/[fε_g + (1 − f)ε_a]. Subtracting this from (6) over the common denominator, and using f² + (1 − f)² − 1 = −2f(1 − f), gives

ε_TE − ε_TM = f(1 − f)(ε_a − ε_g)²/[fε_g + (1 − f)ε_a].   (8)

The anisotropy thus vanishes as f → 0, as f → 1 and as the contrast ε_a − ε_g goes to zero. It is a property of the patterned layer.

5. The leading pitch correction to the mode indices

The left side of (5) is analytic in X and s² near X = X₀, s = 0, and its slope there is non-zero. By the implicit function theorem the root continues to small s as a power series in s². Putting X = X₀ + δ into (5) and keeping the terms of order s² gives δ = (s²/12)C(X₀)/W.

For TE, equation (6) gives ε_a − ε_TE = (1 − f)(ε_a − ε_g) and ε_g − ε_TE = −f(ε_a − ε_g). Hence C = f²(1 − f)²(ε_a − ε_g)².

For TM, define η = 1/ε_g − 1/ε_a. Equation (7) gives ε_a − ε_TM = (1 − f)ηε_aε_TM and ε_g − ε_TM = −fηε_gε_TM. Hence C = f²(1 − f)²η²ε_TM²[fε_a + (1 − f)ε_g]. The last bracket is ε_TE, and 1/W = ε_TM. The two corrections are

δ_TE = (s²/12) f²(1 − f)² (ε_a − ε_g)²,
δ_TM = (s²/12) f²(1 − f)² η² ε_TM³ ε_TE.   (9)

The squared mode indices therefore approach (6) and (7) with corrections of order (p/λ)².

6. Why the absorption differs

For a mode, ∂/∂z acts as multiplication by ik₀N. The first equation of each set in Section 2 then gives

TE: H_x = −N E_y/Z₀,   TM: E_x = Z₀N H_y/ε.   (10)

As s → 0 both cosines in the mode profile tend to 1, and (3) gives A = B, so u is uniform across the period. For TE this means that the electric field is the same in the lines and in the gaps.

For TM it is H_y that is uniform. The component E_z, which is proportional to u′, is of order s and vanishes in the limit. By (10) the product εE_x is uniform, so E_x differs between line and gap. Averaging (10) over a period with the help of (7) gives the mean field ⟨E_x⟩ = Z₀N H_y/ε_TM. The field inside the absorber is therefore ε_TM/ε_a times the mean field. The modulus of this ratio is

ρ = |ε_TM/ε_a| = ε_g/|fε_g + (1 − f)ε_a|.

Now take the imaginary parts of (6) and (7), using Im(1/ε) = −Im ε/|ε|² and the fact that ε_g is real:

Im ε_TE = f Im ε_a,   Im ε_TM = ρ² f Im ε_a.   (11)

The mean power dissipated per unit volume is (ωε₀/2) Im ε |E|². Equation (11) thus says that, at equal mean field, TM light is absorbed ρ² times as strongly as TE light, because its field in the absorber is ρ times as large.

Both imaginary parts in (11) are positive. Since Im ε = 2nκ, each forward mode has n > 0 as well as κ > 0, and

κ_TM/κ_TE = ρ² n_TE/n_TM.   (12)

TM is the less attenuated polarisation when ρ²n_TE < n_TM. For narrow lines, f → 0, both real indices tend to √ε_g and ρ tends to ε_g/|ε_a|, so the ratio (12) tends to ε_g²/|ε_a|². Narrow lines therefore favour TM transmission if |ε_a| > ε_g, and TE transmission if |ε_a| < ε_g.

7. Polarisation of the transmitted light

The time-averaged power flux along z is S_z = ½ Re(E_xH_y* − E_yH_x*), where the star denotes the complex conjugate. With (10) it becomes

TE: S_z = Re(N)|E_y|²/(2Z₀),   TM: S_z = Z₀ Re(N/ε)|H_y|²/2.

In both cases the dependence on z is the factor |exp(ik₀Nz)|² = exp(−2k₀κz), and averaging over a period leaves this factor unchanged. By Premise 5 the transmittance is the mean flux at z = d divided by that at z = 0:

T_TE = exp(−2k₀dκ_TE),   T_TM = exp(−2k₀dκ_TM).   (13)

The state of polarisation is described by the coherency matrix, whose entries are the time averages of each field component times the conjugate of each other one or of itself. By Premise 3 the incident matrix, in the TE and TM basis and normalised to the incident intensity I₀, is I₀/2 times the unit matrix. By Section 2 the grating multiplies each component by its own complex factor and does not mix them. The off-diagonal entries therefore stay zero, whatever phase difference n_TE − n_TM produces, and the diagonal entries become I₀T_TE/2 and I₀T_TM/2.

The degree of polarisation is the difference between the larger and the smaller eigenvalue of this matrix, divided by their sum. It equals |P|, where

P = (T_TE − T_TM)/(T_TE + T_TM).

Positive P means an excess of TE light, and negative P an excess of TM light. To evaluate P, define

Σ = k₀d(κ_TE + κ_TM),   Γ = k₀d(κ_TM − κ_TE).

Then (13) reads T_TE = exp(−Σ)exp(Γ) and T_TM = exp(−Σ)exp(−Γ). The common factor exp(−Σ) cancels in P, leaving [exp(Γ) − exp(−Γ)]/[exp(Γ) + exp(−Γ)], which is tanh Γ. Under Premises 1 to 5 the result is

P = tanh[k₀d(κ_TM − κ_TE)],   (14)

with κ_TE and κ_TM the imaginary parts of the square roots of (6) and (7).

The fraction of the unpolarised power that is transmitted is

T_mean = (T_TE + T_TM)/2 = exp(−Σ) cosh Γ.

Equation (14) shows that the light leaves enriched in the polarisation with the smaller κ. For |Γ| ≪ 1 the series tanh Γ = Γ − Γ³/3 + … makes P proportional to the thickness at leading order. If the two κ differ, |P| rises monotonically towards 1 as d grows, while T_mean falls towards zero.

8. The term removed by Premise 5

Replace Premise 5 by the following one: for each polarisation the layer is a uniform film of index N, and the period-averaged tangential fields are continuous at its two faces.

Let E be the mean tangential electric field. Let h be −Z₀H_x for TE and Z₀H_y for TM. For TE, (10) gives h = NE in a forward wave. For TM, the relation ⟨E_x⟩ = Z₀N H_y/ε_TM with ε_TM = N² gives h = NE too. A backward wave has h = −NE, so inside the film

E = a exp(ik₀Nz) + b exp(−ik₀Nz),
h = N[a exp(ik₀Nz) − b exp(−ik₀Nz)].

Take the incident amplitude as 1, the reflected amplitude as r and the transmitted amplitude as t, and put φ = k₀Nd. At z = d the fields are E = t and h = n₂t, which gives

a = t exp(−iφ)(N + n₂)/(2N),   b = t exp(iφ)(N − n₂)/(2N).

At z = 0 the conditions are 1 + r = a + b and n₁(1 − r) = N(a − b). Eliminating r gives 2n₁ = (n₁ + N)a + (n₁ − N)b. Inserting a and b yields t = G exp(iφ), with

G = 4n₁N/[(n₁ + N)(N + n₂) + (n₁ − N)(N − n₂)exp(2iφ)].   (15)

The transmittance is (n₂/n₁)|t|² = (n₂/n₁)|G|² exp(−2k₀κd). For any two positive transmittances, P equals the hyperbolic tangent of ½ ln(T_TE/T_TM). The factor n₂/n₁ cancels in that ratio, so with reflections included

P_refl = tanh(Γ + ln|G_TE/G_TM|).   (16)

Premise 5 thus amounts to dropping the term ln|G_TE/G_TM| from the argument in (14).

9. Numerical illustration

Take a mask absorber of thickness d = 50 nm at λ = 248 nm, so that k₀d = 1.267. A model absorber stands in for a tantalum nitride layer, with an assumed index of 2.5 + 1.5i. The absorber fraction f = 0.5 and the gap permittivity ε_g = 1 are also assumed. The results below belong to this model and are not measured properties of tantalum nitride.

Squaring the index gives ε_a = 4 + 7.50i. Equations (6), (7) and (13) then give the following values.

TE, electric field along the lines:
ε_TE = 2.50 + 3.75i
N_TE = 1.87 + 1.00i
T_TE = 0.0790

TM, electric field across the lines:
ε_TM = 1.88 + 0.185i
N_TM = 1.37 + 0.0673i
T_TM = 0.843

The TM field in the absorber is ρ = 0.222 times the mean field, and (12) gives κ_TM/κ_TE = 0.0672. The argument of (14) is Γ = −1.184, so

P = −0.829.

For an assumed pitch p = 20 nm, for which s = 0.507, equation (9) gives δ_TE = −0.0632 + 0.0602i and δ_TM = 0.0027 + 0.0364i. Using the corrected mode indices in (14), still with one mode and no reflections, gives P = −0.831.

Returning to the fine-pitch limit, take assumed indices n₁ = 1.5 for the substrate and n₂ = 1 for the exit medium. Equation (15) gives ln|G_TE/G_TM| = −0.012, and (16) gives P_refl = −0.832. For these parameters each of the two corrections changes P by less than 1/100.

By (13) and (14), the model grating transmits 46.1 % of the unpolarised incident power. The transmitted light has a degree of polarisation of 82.9 %, and 91.4 % of its power is in the TM component, with the electric field across the lines.